# Thermal loss of newly formed Kerr solitons after a power drop: test program

```python
"""Why a newly formed Kerr soliton can be lost when the resonator cools.

Result under test: if the ring starts in thermal balance at power U_fill and its
power then falls to the soliton power U(zeta), a fixed laser gives the slow law
    T dzeta/dt = r*(U_fill - U(zeta)) - (zeta - zeta_land),
and the soliton survives only if this vanishes before its upper detuning edge.
Equivalently r < r_c = max (zeta - zeta_land)/(U_fill - U(zeta)).

Symbols: zeta = (resonance - laser angular frequency)/(kappa/2); time unit 2/kappa;
U = ring average of |psi|^2; r = thermal shift in zeta per unit U;
T = thermal time; F2 = squared drive; DISP = D2/kappa.
The field obeys psi_t = -(1+i zeta)psi + i DISP psi_phiphi + i|psi|^2 psi + sqrt(F2).
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.optimize import brentq
from scipy.signal import resample

F2 = 8.0
DRIVE = np.sqrt(F2)
POINTS = 128
DT = 0.007

# Rough typical values for a silicon nitride ring
wavelength = 1550e-9
spacing = 200e9
linewidth = 30e6
dispersion_hz = 3e6
coupling_fraction = 0.5
kerr_index = 2.4e-19
mode_area = 1.2e-12
index = 2.0
group_index = 2.1
thermo_optic = 2.45e-5
thermal_resistance = 500.0
thermal_time_s = 10e-6
absorption_low, absorption_high = 0.5e6, 3e6
DISP = dispersion_hz / linewidth


def cw_powers(zeta):
    """Real uniform-state powers at this detuning, in rising order."""
    roots = np.roots([1, -2 * zeta, 1 + zeta**2, -F2])
    return np.sort(roots[np.abs(roots.imag) < 1e-7].real)


def cw_field(zeta, power):
    return DRIVE / (1 + 1j * (zeta - power))


def even_laplacian(n):
    """Second derivative acting on even periodic functions (half grid)."""
    k = np.fft.fftfreq(n, 1 / n)
    full = np.fft.ifft(-(k**2)[:, None] * np.fft.fft(np.eye(n), axis=0), axis=0).real
    m = n // 2 + 1
    half = full[:m, :m].copy()
    half[:, 1:m - 1] += full[:m, n - 1:m - 1:-1]
    return half


def unfold(half):
    return np.concatenate([half, half[-2:0:-1]])


def jacobian(half, zeta, lap):
    u, v = half.real, half.imag
    eye = np.eye(len(u))
    return np.block([
        [np.diag(-1 - 2 * u * v), zeta * eye - DISP * lap - np.diag(u**2 + 3 * v**2)],
        [-zeta * eye + DISP * lap + np.diag(3 * u**2 + v**2), np.diag(-1 + 2 * u * v)]])


def newton(half, zeta, lap):
    """Steady soliton close to the given field, or None.

    Large steps are refused, so the search cannot wander to another solution.
    The determinant is positive on the stable side of the fold; it changes sign
    when one real eigenvalue does, but not when breathing sets in.
    """
    psi = half.copy()
    m = len(psi)
    for _ in range(25):
        res = (-(1 + 1j * zeta) * psi + 1j * DISP * (lap @ psi)
               + 1j * np.abs(psi)**2 * psi + DRIVE)
        step = np.linalg.solve(jacobian(psi, zeta, lap),
                               -np.concatenate([res.real, res.imag]))
        size = np.max(np.abs(step))
        if not np.isfinite(size) or size > 1.5:
            return None
        psi = psi + step[:m] + 1j * step[m:]
        if size < 1e-9:
            right_side = np.linalg.slogdet(jacobian(psi, zeta, lap))[0] > 0
            near = np.max(np.abs(psi - half)) < 1.5
            return psi if right_side and near and np.abs(psi[0])**2 > zeta else None
    return None


def climb_to_edge(half, zeta, lap):
    """Follow the steady soliton upward until it ceases to exist."""
    found, step = [], 0.1
    while step > 5e-4:
        trial = newton(half, zeta + step, lap)
        if trial is None:
            step /= 2
        else:
            half, zeta = trial, zeta + step
            found.append((zeta, half))
    return found


def evolve(psi, laser, duration, ratio=0.0, heat=0.0, thermal_time=1.0):
    """Split-step field evolution of several rings, coupled to their heat."""
    rows, n = psi.shape
    k = np.fft.fftfreq(n, 1 / n)
    propagator = np.exp((-1 - 1j * DISP * k**2) * DT)
    feed = n * DRIVE * (1 - np.exp(-DT))
    steps = int(round(duration / DT))
    detunings, powers = np.empty((steps, rows)), np.empty((steps, rows))
    heat = np.zeros(rows) + heat
    zeta = laser(0.0) - heat
    # half a phase step back makes the merged splitting second order
    psi = psi * np.exp(-0.5j * DT * (np.abs(psi)**2 - zeta[:, None]))
    for i in range(steps):
        intensity = psi.real**2 + psi.imag**2
        power = intensity.mean(axis=1)
        zeta = laser(i * DT) - heat
        detunings[i], powers[i] = zeta, power
        psi = psi * np.exp(1j * DT * (intensity - zeta[:, None]))
        spectrum = fft(psi, axis=1)
        spectrum *= propagator
        spectrum[:, 0] += feed
        psi = ifft(spectrum, axis=1)
        heat = heat + DT * (ratio * power - heat) / thermal_time
    # complete the last half phase step
    psi = psi * np.exp(0.5j * DT * (np.abs(psi)**2 - zeta[:, None]))
    return psi, detunings, powers


def count_solitons(psi, zeta):
    s = np.abs(psi)**2
    peak = (s > np.roll(s, 1, 1)) & (s >= np.roll(s, -1, 1)) & (s > zeta[:, None])
    return peak.sum(axis=1)


# ---- Allowed detuning interval ------------------------------------------------
def fold_drive(zeta):
    rho = (2 * zeta - np.sqrt(zeta**2 - 3)) / 3
    return rho * (1 + (rho - zeta)**2)


zeta_background = brentq(lambda z: fold_drive(z) - F2, 1.74, 20)
assert len(cw_powers(zeta_background - 0.01)) == 1
assert len(cw_powers(zeta_background + 0.01)) == 3

start = 8.0
phi = 2 * np.pi * np.arange(POINTS) / POINTS
phi = np.where(phi > np.pi, phi - 2 * np.pi, phi)
phase = np.arccos(np.sqrt(8 * start) / (np.pi * DRIVE))
guess = (cw_field(start, cw_powers(start)[0])
         + np.sqrt(2 * start) * np.exp(1j * phase) / np.cosh(phi * np.sqrt(start / DISP)))
relaxed, _, _ = evolve(guess[None, :], lambda t: np.array([start]), 40.0)
lap = even_laplacian(POINTS)
seed = newton(relaxed[0, :POINTS // 2 + 1], start, lap)
assert seed is not None, "no steady soliton near the relaxed field"
branch = [(start, seed)] + climb_to_edge(seed, start, lap)
half = seed
for z in np.arange(start - 0.1, zeta_background + 0.2, -0.1):
    half = newton(half, z, lap)
    if half is None:
        break
    branch.append((z, half))
branch.sort(key=lambda item: item[0])
zs = np.array([item[0] for item in branch])
us = np.array([np.mean(np.abs(unfold(item[1]))**2) for item in branch])
balance = np.array([DRIVE * np.mean(unfold(item[1]).real) for item in branch])
assert np.max(np.abs(us - balance)) < 1e-6
zeta_edge = zs[-1]
edge_formula = np.pi**2 * F2 / 8
assert abs(zeta_edge / edge_formula - 1) < 0.05, (zeta_edge, edge_formula)
edge_power_formula = F2 / zeta_edge**2 + 2 / np.pi * np.sqrt(DISP * zeta_edge)
assert abs(us[-1] / edge_power_formula - 1) < 0.15, (us[-1], edge_power_formula)
fine = resample(unfold(seed), 192)[:97]
fine_lap = even_laplacian(192)
fine_seed = newton(fine, start, fine_lap)
fine_edge = climb_to_edge(fine_seed, start, fine_lap)[-1][0]
assert abs(fine_edge - zeta_edge) < 0.02, (fine_edge, zeta_edge)

# Breathing edge: the highest detuning at which a disturbance grows
growth = np.array([np.linalg.eigvals(jacobian(h, z, lap)).real.max() for z, h in branch])
assert growth[-1] < 1e-6, ("unstable at the upper edge", zs[-3:], growth[-3:])
unstable = np.where(growth > 1e-6)[0]
assert len(unstable) > 0, "no breathing found on the branch"
j = unstable[-1]
zeta_quiet = np.interp(0.0, [-growth[j], -growth[j + 1]], [zs[j], zs[j + 1]])


def steady_field(zeta):
    nearest = branch[np.argmin(np.abs(zs - zeta))][1]
    return unfold(newton(nearest, zeta, lap))


# a 1% disturbance must ring on below the edge and die away above it
sides = np.array([zeta_quiet - 0.3, zeta_quiet + 0.3])
disturbed = 1.01 * np.array([steady_field(z) for z in sides])
_, _, ringing = evolve(disturbed, lambda t: sides, 100.0)
swing = ringing[-int(20 / DT):].std(axis=0)
assert swing[0] > 3 * swing[1], swing

# ---- Filled ring, then a quick move of the laser to the soliton interval --------
zeta_land = np.ceil(10 * (zeta_quiet + 0.5)) / 10
zeta_hold = zeta_background - 0.1
rng = np.random.default_rng(7)
rings = 16
upper = cw_field(zeta_hold, cw_powers(zeta_hold)[-1])
noise = rng.normal(size=(rings, POINTS)) + 1j * rng.normal(size=(rings, POINTS))
hold_time, ramp_time, total_time = 60.0, 10.0, 130.0


def scan(t):
    part = min(max((t - hold_time) / ramp_time, 0.0), 1.0)
    return np.full(rings, zeta_hold + part * (zeta_land - zeta_hold))


final, _, power = evolve(upper + 0.1 * noise, scan, total_time)
times = np.arange(len(power)) * DT
u_fill = power[(times > 25) & (times < hold_time)].mean()
late = power[times > total_time - 15].mean(axis=0)
numbers = count_solitons(final, np.full(rings, zeta_land))
u_background = cw_powers(zeta_land)[0]
u_land = np.interp(zeta_land, zs, us)
staircase = u_background + numbers * (u_land - u_background)
stair_error = np.median(np.abs(late - staircase))
assert late.mean() < u_fill and stair_error < 0.1, (late, numbers, u_fill)
level = u_fill - 0.9 * (u_fill - late.mean())
after = times > hold_time
fall_time = times[after][np.argmax(power[after].mean(axis=1) < level)] - hold_time

# ---- Reduced thermal law ----------------------------------------------------------
grid = np.linspace(zeta_land, zeta_edge, 6001)
u_one = np.interp(grid, zs, us)
u_quiet = np.array([cw_powers(z)[0] for z in grid[::100]])
u_quiet = np.interp(grid, grid[::100], u_quiet)
u_two = 2 * u_one - u_quiet


def critical_ratio(u_soliton):
    debt = u_fill - u_soliton
    safe = np.where(debt > 0, debt, 1.0)
    return np.max(np.where(debt > 0, (grid - zeta_land) / safe, np.inf))


def drift(ratio):
    return ratio * (u_fill - u_one) - (grid - zeta_land)


def crossing(ratio):
    """Time to reach the upper edge in units of the thermal time."""
    inverse = 1 / drift(ratio)
    return np.sum((inverse[1:] + inverse[:-1]) / 2) * (grid[1] - grid[0])


def resting_point(ratio):
    return grid[np.argmax(drift(ratio) <= 0)]


r_one, r_two = critical_ratio(u_one), critical_ratio(u_two)

# ---- Material numbers ---------------------------------------------------------------
kappa = 2 * np.pi * linewidth
frequency = const.c / wavelength
length = const.c / (group_index * spacing)
gamma = 2 * np.pi * kerr_index / (wavelength * mode_area)
power_unit = kappa / (2 * gamma * length * spacing)
pump = F2 * kappa**2 / (8 * coupling_fraction * gamma * length * spacing**2)
shift_per_kelvin = frequency * thermo_optic / group_index
mhz = linewidth / 2 / 1e6


def thermal_ratio(absorption):
    heating = 2 * np.pi * absorption * power_unit / spacing
    return heating * thermal_resistance * shift_per_kelvin / (linewidth / 2)


r_low, r_high = thermal_ratio(absorption_low), thermal_ratio(absorption_high)
critical_absorption = r_one / thermal_ratio(1.0)
assert r_low < r_one < r_high and r_two > 1.25 * r_one, (r_low, r_one, r_high, r_two)

# ---- Full field plus heat: does the reduced law predict each fate? -------------------
T_TEST = 80.0
r_over = 1.25 * r_one
ratios = np.array([0, 0.8 * r_one, r_over, r_over, r_over, r_low, r_high, r_high])
stored = ratios * u_fill
stored[7] = 0.0                      # ring too cold at formation
single = steady_field(zeta_land)
fields = np.tile(single, (8, 1))
fields[3] = single + np.roll(single, POINTS // 2) - single[POINTS // 2]
retreat = np.zeros(8)
retreat[4] = 1.6 * drift(r_over).min()
retreat_time = 0.5 * crossing(r_over) * T_TEST
laser_start = zeta_land + stored
end, path, _ = evolve(fields, lambda t: laser_start - retreat * (t > retreat_time),
                      4.5 * T_TEST, ratios, stored, T_TEST)
alive = count_solitons(end, path[-1])
assert list(alive[:7]) == [1, 1, 0, 2, 1, 1, 0], (alive, path[-1])
for row in (1, 5):
    rest = resting_point(ratios[row])
    assert abs(path[-1, row] - rest) < 0.08, (row, path[-1, row], rest)
crossed = {}
for row in (2, 6):
    crossed[row] = np.argmax(path[:, row] > zeta_edge) * DT / T_TEST
    law = crossing(ratios[row])
    assert abs(crossed[row] / law - 1) < 0.06, (row, crossed[row], law)
    assert path[-1, row] > zeta_edge
assert path[:, 7].min() < zeta_quiet

# ---- Size of neglected effects ----------------------------------------------------------
d1 = 2 * np.pi * spacing
duration = np.sqrt(DISP / zeta_edge) / d1
raman_time = 3e-15                   # rough value
raman_shift = 8 * raman_time * DISP / (15 * d1**2 * duration**4)
raman_detuning = DISP * (raman_shift / d1)**2
expansion = 3.3e-6 * index / thermo_optic
heat_capacity = 2.2e6 * mode_area * length
noise_mhz = np.sqrt(const.k * 300**2 / heat_capacity) * shift_per_kelvin / 1e6
fall_s = fall_time * 2 / kappa

print(f"drive f^2 {F2:.1f}, D2/kappa {DISP:.3f}")
print(f"ring length {length*1e3:.3f} mm, gamma {gamma:.3f} 1/(W m)")
print(f"pump power in waveguide {pump*1e3:.2f} mW")
print(f"one unit of zeta {mhz:.1f} MHz; one unit of U {power_unit:.3f} W")
print(f"time unit 2/kappa {2/kappa*1e9:.2f} ns")
print(f"thermal time {thermal_time_s*1e6:.1f} us = {thermal_time_s*kappa/2:.0f} units")
print(f"resonance shift {shift_per_kelvin/1e9:.3f} GHz/K")
print(f"background edge zeta {zeta_background:.3f}")
print(f"breathing edge zeta {zeta_quiet:.3f} = {zeta_quiet*mhz:.1f} MHz")
print(f"late power swing 0.3 below, above it: {swing[0]:.1e}, {swing[1]:.1e}")
print(f"upper edge zeta {zeta_edge:.3f} = {zeta_edge*mhz:.1f} MHz")
print(f"upper edge, finer grid {fine_edge:.3f}; pi^2 f^2/8 {edge_formula:.3f}")
print(f"landing zeta {zeta_land:.2f} = {zeta_land*mhz:.1f} MHz")
print(f"room to upper edge {(zeta_edge-zeta_land)*mhz:.1f} MHz")
print(f"hold zeta of filled ring {zeta_hold:.3f}")
print(f"filled ring U {u_fill:.3f} = {u_fill*power_unit:.3f} W")
print(f"one soliton U at landing {u_land:.3f} = {u_land*power_unit:.3f} W")
print(f"one soliton U at edge {us[-1]:.3f}; estimate {edge_power_formula:.3f}")
print(f"background U at landing {u_background:.3f}")
print(f"two solitons U at landing {2*u_land-u_background:.3f}")
print(f"rings ending with 0,1,2,3,4+ solitons: "
      f"{[int(np.sum(numbers == n)) for n in range(4)] + [int(np.sum(numbers > 3))]}")
print(f"ensemble U after the move {late.mean():.3f}; staircase error {stair_error:.3f}")
print(f"90% of power fall takes {fall_time:.1f} units = {fall_s*1e9:.0f} ns")
print(f"critical r: one soliton {r_one:.3f}, two solitons {r_two:.3f}")
print(f"critical absorption linewidth {critical_absorption/1e6:.3f} MHz")
for name, a, r in (("low", absorption_low, r_low), ("high", absorption_high, r_high)):
    print(f"{name} absorption {a/1e6:.1f} MHz: r {r:.3f}")
    print(f"  stored thermal shift {r*u_fill*mhz:.1f} MHz, "
          f"heating {r*u_fill*mhz*1e6/shift_per_kelvin*1e3:.1f} mK")
    print(f"  shift lost if U fell to edge value {r*(u_fill-us[-1])*mhz:.1f} MHz")
print(f"low: resting detuning {resting_point(r_low)*mhz:.1f} MHz")
print(f"high: time to upper edge {crossing(r_high)*thermal_time_s*1e6:.2f} us")
print(f"high: least laser retreat {drift(r_high).min()*mhz:.1f} MHz")
print(f"field test thermal time {T_TEST:.0f} units")
labels = ["r=0", "0.8 r_c", "1.25 r_c", "1.25 r_c, two solitons", "1.25 r_c, retreat",
          "low", "high", "high, cold start"]
for name, n, z in zip(labels, alive, path[-1]):
    print(f"  {name}: peaks at end {n}, final zeta {z:.2f}")
print(f"retreat in test {retreat[4]:.3f} in zeta at {retreat_time/T_TEST:.3f} T")
print(f"edge time/T at 1.25 r_c: field {crossed[2]:.3f}, law {crossing(r_over):.3f}")
print(f"edge time/T, high: field {crossed[6]:.3f}, law {crossing(r_high):.3f}")
print(f"cold start: lowest zeta {path[:, 7].min():.2f}")
print(f"soliton sech time at edge {duration*1e15:.1f} fs")
print(f"dispersion offset at Raman-shifted centre (not the net edge shift) {raman_detuning*mhz:.2f} MHz")
print(f"neglected expansion, upper bound {expansion*100:.0f} % of thermal shift")
print(f"neglected thermorefractive noise {noise_mhz:.3f} MHz rms")
print(f"cooling time share during power fall {fall_s/thermal_time_s*100:.2f} %")
print(f"two-photon energy {2*const.h*frequency/const.e:.2f} eV")
print("checks complete")
```

Printed output:

```
drive f^2 8.0, D2/kappa 0.100
ring length 0.714 mm, gamma 0.811 1/(W m)
pump power in waveguide 3.07 mW
one unit of zeta 15.0 MHz; one unit of U 0.814 W
time unit 2/kappa 10.61 ns
thermal time 10.0 us = 942 units
resonance shift 2.257 GHz/K
background edge zeta 3.569
breathing edge zeta 4.901 = 73.5 MHz
late power swing 0.3 below, above it: 4.7e-02, 2.8e-05
upper edge zeta 9.869 = 148.0 MHz
upper edge, finer grid 9.869; pi^2 f^2/8 9.870
landing zeta 5.50 = 82.5 MHz
room to upper edge 65.5 MHz
hold zeta of filled ring 3.469
filled ring U 2.527 = 2.058 W
one soliton U at landing 0.723 = 0.589 W
one soliton U at edge 0.709; estimate 0.715
background U at landing 0.284
two solitons U at landing 1.162
rings ending with 0,1,2,3,4+ solitons: [0, 4, 6, 4, 2]
ensemble U after the move 1.311; staircase error 0.001
90% of power fall takes 38.9 units = 413 ns
critical r: one soliton 2.403, two solitons 3.667
critical absorption linewidth 1.249 MHz
low absorption 0.5 MHz: r 0.962
  stored thermal shift 36.5 MHz, heating 16.2 mK
  shift lost if U fell to edge value 26.2 MHz
high absorption 3.0 MHz: r 5.773
  stored thermal shift 218.8 MHz, heating 97.0 mK
  shift lost if U fell to edge value 157.4 MHz
low: resting detuning 109.1 MHz
high: time to upper edge 5.33 us
high: least laser retreat 91.9 MHz
field test thermal time 80 units
  r=0: peaks at end 1, final zeta 5.50
  0.8 r_c: peaks at end 1, final zeta 8.98
  1.25 r_c: peaks at end 0, final zeta 12.76
  1.25 r_c, two solitons: peaks at end 2, final zeta 9.16
  1.25 r_c, retreat: peaks at end 1, final zeta 9.19
  low: peaks at end 1, final zeta 7.25
  high: peaks at end 0, final zeta 19.77
  high, cold start: peaks at end 6, final zeta -1.23
retreat in test 1.747 in zeta at 0.792 T
edge time/T at 1.25 r_c: field 1.586, law 1.584
edge time/T, high: field 0.533, law 0.533
cold start: lowest zeta -1.23
soliton sech time at edge 80.1 fs
dispersion offset at Raman-shifted centre (not the net edge shift) 5.75 MHz
neglected expansion, upper bound 27 % of thermal shift
neglected thermorefractive noise 0.058 MHz rms
cooling time share during power fall 4.13 %
two-photon energy 1.60 eV
checks complete
```
